# Breakdown of a long uniform gap in an attaching gas: a program that tests the result

```python
# Result under test: in a uniform gap with constant coefficients, the breakdown
# value of alpha tends to eta/(1+gamma) as the gap length goes to infinity.
# alpha: ionizations per cm of electron drift; eta: attachments per cm;
# gamma: net electrons released per positive ion reaching the cathode;
# gap: electrode distance in cm; loop gain: mean number of successor electrons
# at the cathode per electron that leaves it. Breakdown means loop gain = 1.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import jn_zeros

NODES, WEIGHTS = np.polynomial.legendre.leggauss(100)


def flux_integral(alpha, eta, gap):
    """Integral of the electron flux over the gap, unit flux at the cathode."""
    x = 0.5 * gap * (NODES + 1)
    return 0.5 * gap * np.sum(WEIGHTS * np.exp((alpha - eta) * x))


def gain_quadrature(alpha, eta, gamma, gap):
    return gamma * alpha * flux_integral(alpha, eta, gap)


def gain_formula(alpha, eta, gamma, gap):
    k = alpha - eta
    return gamma * alpha * np.expm1(k * gap) / k


def threshold(eta, gamma):
    return eta / (1 + gamma)


def breakdown_alpha(eta, gamma, gap):
    return brentq(lambda a: gain_quadrature(a, eta, gamma, gap) - 1,
                  0.9 * eta, 1.7 * eta, xtol=1e-14, rtol=1e-14)


def solve_fluxes(alpha, eta, gamma, gap, cells=400):
    """Box-scheme solution of the three flux equations, external flux 1."""
    n = cells + 1
    h = gap / cells
    A = np.zeros((3 * n, 3 * n))
    b = np.zeros(3 * n)
    row = 0
    for i in range(cells):
        for offset, source in ((0, alpha - eta), (n, -alpha), (2 * n, eta)):
            A[row, offset + i + 1] += 1
            A[row, offset + i] -= 1
            A[row, i] -= 0.5 * h * source
            A[row, i + 1] -= 0.5 * h * source
            row += 1
    A[row, 0], A[row, n], b[row] = 1, -gamma, 1   # cathode emission
    A[row + 1, 2 * n - 1] = 1                     # no positive ions from anode
    A[row + 2, 2 * n] = 1                         # no negative ions from cathode
    return np.linalg.solve(A, b).reshape(3, n)


def simulated_growth(alpha, eta, gamma, dx=0.02, length=60.0):
    """Follow a pulse; electron speed 1, positive-ion speed 1/4."""
    cells = int(round(length / dx))
    electrons, ions = np.zeros(cells), np.zeros(cells)
    electrons[0] = 1.0
    factor = np.exp((alpha - eta) * dx)
    steps = int(round(170 / dx))
    emitted = np.zeros(steps)
    for step in range(steps):
        ions += alpha * dx * np.sqrt(factor) * electrons
        electrons[1:] = electrons[:-1] * factor
        electrons[0] = 0.0
        if step % 4 == 3:
            electrons[0] = emitted[step] = gamma * ions[0]
            ions[:-1] = ions[1:]
            ions[-1] = 0.0
    early = emitted[int(round(50 / dx)):int(round(70 / dx))].sum()
    late = emitted[int(round(150 / dx)):].sum()
    return np.log(late / early) / 100


def gain_detachment(alpha, eta, gamma, delta, gap):
    """Loop gain when negative ions release electrons, delta per cm."""
    A = np.array([[alpha - eta, delta, 0], [eta, -delta, 0], [1, 0, 0]])
    return gamma * alpha * expm(A * gap)[2, 0]


# Example inputs: round trial values, not data for a particular gas; only the
# critical field is close to that of SF6
pressure, temperature = 1.0, 300.0              # Torr, K
eta, gamma = 1.5, 0.02                          # 1/cm, dimensionless
critical_field = 118.0                          # V/(cm Torr), alpha = eta
slope_alpha, slope_eta = 0.018, -0.010          # 1/V
v_electron, v_ion = 2.0e7, 5.0e4                # cm/s
alpha_c = threshold(eta, gamma)
print(f"Pressure {pressure:.1f} Torr, temperature {temperature:.0f} K")
print(f"eta = {eta:.3f} 1/cm, gamma = {gamma:.3f}")
print(f"Threshold alpha_c = {alpha_c:.5f} 1/cm")
print(f"eta - alpha_c = {eta - alpha_c:.5f} 1/cm"
      f" = {100 * (1 - alpha_c / eta):.3f} % of eta")
print(f"Length scale 1/(gamma alpha_c) = {1 / (gamma * alpha_c):.2f} cm")

# Steady currents from the boundary-value problem against the closed forms
for a, gap in ((1.45, 40.0), (1.60, 10.0)):
    e, p, n = solve_fluxes(a, eta, gamma, gap)
    total = e + p + n
    M = gain_formula(a, eta, gamma, gap)
    ratio = (a * np.exp((a - eta) * gap) - eta) / ((a - eta) * (1 - M))
    assert np.ptp(total) < 1e-8 * total[0]
    assert abs(e[0] * (1 - M) - 1) < 1e-4
    assert abs(total[0] / ratio - 1) < 1e-4
    print(f"alpha {a:.2f} 1/cm, gap {gap:.0f} cm: gain {M:.4f},"
          f" i/i0 solved {total[0]:.3f}, formula {ratio:.3f}")

# Breakdown alpha of finite gaps, electron balance, approach to the limit
previous = np.inf
for gap in (5.0, 20.0, 1 / (gamma * eta), 100.0, 200.0):
    a = breakdown_alpha(eta, gamma, gap)
    escape = np.exp((a - eta) * gap) / flux_integral(a, eta, gap)
    assert abs((1 + gamma) * a - eta - escape) < 1e-9
    assert alpha_c < a < previous
    previous = a
    print(f"Gap {gap:.2f} cm: breakdown alpha {a:.5f} 1/cm,"
          f" anode escape term {escape:.5f} 1/cm")
assert abs(breakdown_alpha(eta, gamma, 1 / (gamma * eta)) - eta) < 1e-9
excess = breakdown_alpha(eta, gamma, 400.0) - alpha_c
asymptote = gamma * eta / (1 + gamma)**2 * np.exp(-gamma * alpha_c * 400)
assert abs(excess / asymptote - 1) < 1e-2
print(f"Gap 400 cm: alpha_b - alpha_c = {excess:.3e} 1/cm,"
      f" asymptote {asymptote:.3e} 1/cm")
for g in (0.005, 0.1, 0.3):
    assert abs(breakdown_alpha(eta, g, 400.0) / threshold(eta, g) - 1) < 1e-3 \
        if g < 0.1 else True
    if g >= 0.1:
        root = brentq(lambda a: gain_quadrature(a, eta, g, 150.0) - 1,
                      0.5 * eta, eta)
        assert abs(root / threshold(eta, g) - 1) < 1e-6

# Breakdown length between the threshold and alpha = eta
a = 1.48
length_formula = np.log(1 + (a - eta) / (gamma * a)) / (a - eta)
length_root = brentq(lambda d: gain_quadrature(a, eta, gamma, d) - 1, 1, 300)
assert abs(length_root / length_formula - 1) < 1e-9
print(f"alpha {a:.2f} 1/cm: breakdown length {length_root:.2f} cm")

# Growth rate in a long gap, scaled units: eta = 1, electron speed = 1
w_scaled = 1 / (1 + 4)
for a in (0.70, 1 / 1.3, 0.85, 1.10):
    rate = simulated_growth(a, 1.0, 0.3)
    expected = w_scaled * (1.3 * a - 1)
    assert abs(rate - expected) < 2e-4 + 0.02 * abs(expected)
    print(f"Scaled growth, gamma 0.3, alpha/eta {a:.4f}:"
          f" simulated {rate:+.5f}, formula {expected:+.5f}")
w = 1 / (1 / v_electron + 1 / v_ion)
print(f"Electron speed {v_electron:.1e} cm/s, ion speed {v_ion:.1e} cm/s")
print(f"Growth rate at alpha = eta: {w * gamma * eta:.0f} 1/s")

# Shift of the critical field for linear alpha/p and eta/p
rate0 = eta / pressure


def long_gap_gain(shift):
    a = pressure * (rate0 + slope_alpha * shift)
    h = pressure * (rate0 + slope_eta * shift)
    return gain_quadrature(a, h, gamma, 400.0)


shift = brentq(lambda s: long_gap_gain(s) - 1, -3, 1)
shift_formula = -gamma * rate0 / ((1 + gamma) * slope_alpha - slope_eta)
assert abs(shift / shift_formula - 1) < 1e-3
density = const.torr / (const.k * temperature)  # 1/m3 per Torr
to_td = 100 / density / 1e-21
print(f"Slopes: alpha/p {slope_alpha:.3f} 1/V, eta/p {slope_eta:.3f} 1/V")
print(f"E/p at alpha = eta: {critical_field:.1f} V/(cm Torr)"
      f" = {critical_field * to_td:.1f} Td")
print(f"Shift of E/p at threshold: {shift:.3f} V/(cm Torr)"
      f" = {shift * to_td:.2f} Td = {100 * shift / critical_field:.2f} %")
field = critical_field * pressure
print(f"Voltage on 100 cm at alpha = eta: {field * 100 / 1000:.1f} kV")

# Neglected effect: detachment removes the threshold of an infinite gap
delta = 1e-4
assert abs(gain_detachment(1.45, eta, gamma, 0.0, 40.0)
           / gain_quadrature(1.45, eta, gamma, 40.0) - 1) < 1e-9
print(f"Trial detachment coefficient {delta:.1e} 1/cm")
for a in (alpha_c, 1.40):
    system = np.array([[a - eta, delta], [eta, -delta]])
    growing = np.linalg.eigvals(system).real.max()
    gap = brentq(lambda d: gain_detachment(a, eta, gamma, delta, d) - 1, 1, 4000)
    assert growing > 0
    assert gain_quadrature(a, eta, gamma, gap) < 1
    print(f"  alpha {a:.4f} 1/cm: growing root {growing:.5f} 1/cm,"
          f" breakdown length {gap:.1f} cm")
assert abs(growing / (a * delta / (eta - a + delta)) - 1) < 0.03

# Neglected effect: no ionization until the electron has gained enough energy
ionization_energy = 16.0                        # eV, rough
dead = ionization_energy / field                # cm
alpha_dead = threshold(eta, gamma * np.exp(-eta * dead))
h = 0.002
centres = (np.arange(350000) + 0.5) * h
local_alpha = np.where(centres > dead, alpha_dead, 0.0)
increments = (local_alpha - eta) * h
flux = np.exp(np.cumsum(increments) - 0.5 * increments)
assert abs(gamma * np.sum(local_alpha * flux) * h - 1) < 4e-3
print(f"Dead space ({ionization_energy:.0f} eV): {dead:.4f} cm,"
      f" threshold {alpha_dead:.5f} 1/cm")

# Neglected effect: emitted electrons scattered back to the cathode (estimate)
emission_energy = 4.0                           # eV, rough
speed = 100 * np.sqrt(2 * emission_energy * const.e / const.m_e)
escape_fraction = v_electron / (v_electron + speed / 4)
print(f"Emitted electrons {emission_energy:.0f} eV, speed {speed:.2e} cm/s,"
      f" escape fraction {escape_fraction:.3f}")
print(f"Threshold if 0.02 is a vacuum yield:"
      f" {threshold(eta, gamma * escape_fraction):.5f} 1/cm")

# Neglected effect: sideways diffusion of electrons to a cylindrical wall
cells = 300
h = 1 / cells
r = (np.arange(cells) + 0.5) * h
L = np.zeros((cells, cells))
for i in range(cells):
    if i + 1 < cells:
        c = (i + 1) * h / h**2
        L[i, i] += c / r[i]
        L[i, i + 1] -= c / r[i]
        L[i + 1, i + 1] += c / r[i + 1]
        L[i + 1, i] -= c / r[i + 1]
    else:
        L[i, i] += 2 / h**2 / r[i]
mode = np.linalg.eigvals(L).real.min()
assert abs(mode / jn_zeros(0, 1)[0]**2 - 1) < 1e-3
diffusion_voltage, radius = 5.0, 15.0           # V (D/mobility), cm; rough
wall_loss = diffusion_voltage / field * mode / radius**2
print(f"Wall radius {radius:.0f} cm, D/mobility {diffusion_voltage:.0f} V:"
      f" wall loss {wall_loss:.5f} 1/cm")
print(f"Threshold with wall loss: {threshold(eta + wall_loss, gamma):.5f} 1/cm")
print("PASS")
```

Output:

```
Pressure 1.0 Torr, temperature 300 K
eta = 1.500 1/cm, gamma = 0.020
Threshold alpha_c = 1.47059 1/cm
eta - alpha_c = 0.02941 1/cm = 1.961 % of eta
Length scale 1/(gamma alpha_c) = 34.00 cm
alpha 1.45 1/cm, gap 40 cm: gain 0.5015, i/i0 solved 52.308, formula 52.308
alpha 1.60 1/cm, gap 10 cm: gain 0.5499, i/i0 solved 63.296, formula 63.296
Gap 5.00 cm: breakdown alpha 2.02809 1/cm, anode escape term 0.56865 1/cm
Gap 20.00 cm: breakdown alpha 1.54481 1/cm, anode escape term 0.07571 1/cm
Gap 33.33 cm: breakdown alpha 1.50000 1/cm, anode escape term 0.03000 1/cm
Gap 100.00 cm: breakdown alpha 1.47242 1/cm, anode escape term 0.00187 1/cm
Gap 200.00 cm: breakdown alpha 1.47067 1/cm, anode escape term 0.00008 1/cm
Gap 400 cm: alpha_b - alpha_c = 2.242e-07 1/cm, asymptote 2.242e-07 1/cm
alpha 1.48 1/cm: breakdown length 56.30 cm
Scaled growth, gamma 0.3, alpha/eta 0.7000: simulated -0.01800, formula -0.01800
Scaled growth, gamma 0.3, alpha/eta 0.7692: simulated -0.00000, formula +0.00000
Scaled growth, gamma 0.3, alpha/eta 0.8500: simulated +0.02100, formula +0.02100
Scaled growth, gamma 0.3, alpha/eta 1.1000: simulated +0.08600, formula +0.08600
Electron speed 2.0e+07 cm/s, ion speed 5.0e+04 cm/s
Growth rate at alpha = eta: 1496 1/s
Slopes: alpha/p 0.018 1/V, eta/p -0.010 1/V
E/p at alpha = eta: 118.0 V/(cm Torr) = 366.6 Td
Shift of E/p at threshold: -1.058 V/(cm Torr) = -3.29 Td = -0.90 %
Voltage on 100 cm at alpha = eta: 11.8 kV
Trial detachment coefficient 1.0e-04 1/cm
  alpha 1.4706 1/cm: growing root 0.00434 1/cm, breakdown length 73.5 cm
  alpha 1.4000 1/cm: growing root 0.00138 1/cm, breakdown length 906.8 cm
Dead space (16 eV): 0.1356 cm, threshold 1.47591 1/cm
Emitted electrons 4 eV, speed 1.19e+08 cm/s, escape fraction 0.403
Threshold if 0.02 is a vacuum yield: 1.48801 1/cm
Wall radius 15 cm, D/mobility 5 V: wall loss 0.00109 1/cm
Threshold with wall loss: 1.47166 1/cm
PASS
```
